\section*{The streaming window of electrons in GaN as two crossover fields}

\section{Electrons between two clocks}

In the high-field region of a GaN transistor an electron gains energy from the field and returns it to the lattice mainly in large quanta, the longitudinal optical phonons of about 92 meV. An electron with less energy than this cannot emit such a phonon. One with more can do so within some ten femtoseconds. This contrast suggests a cyclic motion called streaming: the electron starts near rest, accelerates freely to the phonon energy, emits a phonon, and starts again near rest. In which fields can this happen?

Two clocks decide. The field must bring the electron to the phonon energy before a collision interrupts the flight, so it must not be too weak. It must also not carry the electron far past that energy before the phonon is emitted, so it must not be too strong.

\section{The estimate}

Take a parabolic band with effective mass \(m=0.2\,m_e\), phonon energy \(E_0=\hbar\omega=92\) meV, scattering time \(\tau_s=0.2\) ps below \(E_0\), and phonon-emission time \(\tau_e=10\) fs above it. These are rough typical values for GaN. Let \(F>0\) be the force on the electron divided by the elementary charge \(e\), and let \(z\) point along the force.

From rest, free flight gives \(p=eFt\). The threshold momentum \(p_0\) follows from \(p_0^2/2m=E_0\), and the time to reach it from \(eFt_0=p_0\):
\begin{equation}
p_0=\sqrt{2mE_0}=7.33\times10^{-26}\ \mathrm{kg\,m/s},\qquad t_0=\frac{p_0}{eF}.
\label{t0}
\end{equation}
Setting \(t_0\) equal to each scattering time in turn defines two fields:
\begin{align}
F_{\rm low}&=\frac{p_0}{e\tau_s}
=\frac{7.33\times10^{-26}}{(1.60\times10^{-19})(2\times10^{-13})}\ \mathrm{V/m}
\approx 23\ \mathrm{kV/cm},\\
F_{\rm high}&=\frac{p_0}{e\tau_e}=\frac{\tau_s}{\tau_e}F_{\rm low}=20\,F_{\rm low}
\approx 460\ \mathrm{kV/cm}.
\end{align}
In the unit used for breakdown fields these are 0.023 and 0.46 MV/cm.

If streaming were perfect, \(p_z\) would grow uniformly from 0 to \(p_0\) in every cycle. With \(v_0=p_0/m=4.02\times10^7\) cm/s, the time averages would be
\begin{equation}
\langle v_z\rangle=\frac{v_0}{2}=2.01\times10^7\ \mathrm{cm/s},\qquad
\langle v^2\rangle=\frac{v_0^2}{3},\qquad
s\equiv\frac{\langle v_z\rangle^2}{\langle v^2\rangle}=\frac34 .
\label{ideal}
\end{equation}
The directedness \(s\) is zero for an isotropic distribution and \(3/4\) for ideal streaming. It depends only on the drift and the mean energy, so a value well below \(3/4\) shows that streaming is imperfect, but a moderate value does not prove the cycle: a Maxwellian at 300 K displaced by \(1.9\times10^7\) cm/s has \(s=0.35\).

The estimate requires \(F_{\rm low}\ll F\ll F_{\rm high}\). It does not say how well electrons stream at a given field between the two, and a ratio of 20 leaves little room for two strong inequalities.

\section{One cycle from rest}

Let collisions occur at the constant rate \(1/\tau_s\) below \(E_0\) and phonon emission at the constant rate \(1/\tau_e\) above it. The probability of reaching threshold without a collision is
\begin{equation}
e^{-t_0/\tau_s}=e^{-F_{\rm low}/F}.
\end{equation}
At \(F_{\rm low}\) this is 0.37, so most flights fail there.

Beyond threshold the electron gains a further momentum \(q=eFt\), where the delay \(t\) is exponentially distributed with mean \(\tau_e\). Hence \(\langle q\rangle=eF\tau_e\) and \(\langle q^2\rangle=2(eF\tau_e)^2\). With \(r=F/F_{\rm high}\), so that \(eF\tau_e=rp_0\), the mean energy at emission is
\begin{equation}
\frac{\langle(p_0+q)^2\rangle}{2m}
=\frac{p_0^2+2p_0(rp_0)+2r^2p_0^2}{2m}
=E_0(1+2r+2r^2).
\label{over}
\end{equation}
At \(F_{\rm high}\) this is \(5E_0\). One emission then leaves the average electron with \(4E_0\), which is not a return to rest.

Call a cycle good if the electron reaches threshold without a collision and emits before its energy exceeds \(2E_0\), so that it lands below threshold. The energy \(2E_0\) corresponds to momentum \(\sqrt2\,p_0\), which is reached a time \((\sqrt2-1)t_0\) after threshold. The probability of a good cycle is therefore
\begin{equation}
P(F)=e^{-a/F}\left(1-e^{-b/F}\right),\qquad a=F_{\rm low},\quad b=(\sqrt2-1)F_{\rm high}.
\label{P}
\end{equation}
To find the best field, differentiate \(\ln P\):
\begin{equation}
\frac{d\ln P}{dF}=\frac{a}{F^2}-\frac{b}{F^2}\,\frac{1}{e^{b/F}-1}=0
\quad\Longrightarrow\quad e^{b/F}=1+\frac ba .
\end{equation}
With \(R=b/a\), this gives
\begin{equation}
F_{\rm best}=\frac{b}{\ln(1+R)},\qquad
P_{\rm max}=(1+R)^{-1/R}\,\frac{R}{1+R}.
\label{best}
\end{equation}
Here \(R=0.414\times20=8.3\), so \(F_{\rm best}=85\) kV/cm and \(P_{\rm max}=0.68\). Even at the best field about one cycle in three is spoiled. For large \(R\) the two factors become \(1-(\ln R)/R\) and \(1-1/R\), so
\begin{equation}
P_{\rm max}\simeq1-\frac{1+\ln R}{R}.
\end{equation}
Reliable streaming thus needs time scales that differ by much more than a factor of 20.

Solving \(P=1/2\) numerically gives 33 and 237 kV/cm. Between these fields a flight from rest is more likely than not to complete a good cycle. At the geometric mean of the crossovers, 102 kV/cm, the flight to threshold takes 45 fs and covers \(E_0/(eF)=9\) nm. The field must be nearly uniform over several such lengths for a steady state to form. In the ensemble model below, electrons started from rest reach their steady mean energy to within 5\% after about three lengths at this field, but at 183 kV/cm they are still about a fifth short of it after 70 nm.

\section{Why the upper crossover is not a working field}

The upper crossover has a more serious defect, which appears when many cycles are followed. Let every collision randomize the direction of motion, and consider an electron with energy \(E\gg E_0\). It stays above threshold, so its collisions are phonon emissions. Between two of them its momentum changes from \(\mathbf p\) to \(\mathbf p+q\hat{\mathbf z}\), and its energy by
\begin{equation}
\Delta E=\frac{pq\cos\theta}{m}+\frac{q^2}{2m}-E_0 .
\end{equation}
The first term averages to zero because the direction of \(\mathbf p\) is random and independent of \(q\). With \(\langle q^2\rangle=2r^2p_0^2\) the second gives
\begin{equation}
g\equiv\frac{\langle q^2\rangle}{2m}=\frac{r^2p_0^2}{m}=2r^2E_0,
\qquad \langle\Delta E\rangle=g-E_0=(2r^2-1)E_0 .
\label{gain}
\end{equation}
The mean change is positive when
\begin{equation}
F>\frac{F_{\rm high}}{\sqrt2}=323\ \mathrm{kV/cm}.
\end{equation}

To see what this means for a steady state, include the spread of \(\Delta E\). At large \(E\) it comes from the first term, with \(p^2=2mE\) and \(\langle\cos^2\theta\rangle=1/3\):
\begin{equation}
\left\langle\left(\frac{pq\cos\theta}{m}\right)^2\right\rangle
=\frac{2mE}{m^2}\cdot\frac13\cdot2r^2p_0^2=\frac43\,gE .
\end{equation}
The steps are small compared with \(E\), so the number density \(n(E)\) obeys a diffusion equation in energy. In a steady state the flux along the energy axis vanishes:
\begin{equation}
(g-E_0)\,n-\frac12\frac{d}{dE}\left(\frac43\,gE\,n\right)=0 .
\end{equation}
Inserting \(n\propto E^{\beta}\) gives \(g-E_0=\frac23g(\beta+1)\), that is
\begin{equation}
\beta=-1-\frac32\left(\frac{E_0}{g}-1\right).
\label{tail}
\end{equation}
The tail can be normalized if \(\beta<-1\), which requires \(g<E_0\). At and above \(F_{\rm high}/\sqrt2\) this model has no steady state, and \(F_{\rm high}\) lies in that range. The mean energy is finite under the stricter condition \(\beta<-2\), or \(g<0.6E_0\), which means \(F<\sqrt{0.3}\,F_{\rm high}\). The distribution therefore grows a heavy tail well before the steady state is lost.

\section{Following an ensemble}

Below these limits the steady state was found by Monte Carlo simulation of the same model. Collisions below threshold are elastic, emission removes \(E_0\), and both randomize the direction. At each field 1200 electrons were followed for \(500\,\tau_e\) in steps of \(0.05\,\tau_e\), and averages were taken over the last 60\% of the run. The finite step slightly lengthens the emission time. At 183 kV/cm this raises the mean energy by about 5 meV; without the step that row reads about 156 meV and \(s=0.19\). The model has no thermal bath. Its mean energies at the two lowest fields lie below \(\tfrac32k_BT=39\) meV at 300 K. If the part of the scattering that is phonon absorption at 300 K (one event per 308 fs, see the last section) is treated as absorption instead of as elastic, \(s\) falls to 0.16, 0.26 and 0.31 at 11, 23 and 46 kV/cm. These rows therefore overstate the directedness at room temperature.

\begin{center}
\begin{tabular}{cccc}
\(F\) (kV/cm) & \(\langle v_z\rangle\) (\(10^7\) cm/s) & \(s\) & \(\langle E\rangle\) (meV)\\
11 & 1.11 & 0.20 & 34\\
23 & 1.46 & 0.33 & 37\\
46 & 1.70 & 0.38 & 44\\
91 & 1.91 & 0.35 & 59\\
183 & 2.27 & 0.18 & 161
\end{tabular}
\end{center}

Of these five fields, 46 kV/cm gives the most directed motion, with \(s\) about half the ideal \(3/4\). The rise and fall can be read from the identity
\begin{equation}
s=\frac{\langle v_z\rangle^2}{2\langle E\rangle/m}
=\left(\frac{\langle v_z\rangle}{v_0}\right)^2\frac{E_0}{\langle E\rangle},
\end{equation}
which uses \(\langle v^2\rangle=2\langle E\rangle/m\) and \(v_0^2=2E_0/m\). At 11 kV/cm the mean energy is close to the ideal \(E_0/3=31\) meV, but the drift is slow. From 46 to 91 kV/cm the squared drift velocity rises by about a quarter and the mean energy by about a third, so \(s\) falls. At 183 kV/cm the energy has run far ahead of the drift.

The drift velocity alone would mislead. It is within about 5\% of the ideal value at 91 kV/cm and above it at 183 kV/cm, where \(s\) has halved and only about a third of the emissions close a good cycle. A velocity near \(v_0/2\) is therefore not evidence of streaming in this model.

The field of largest \(s\) need not equal \(F_{\rm best}\), because the two quantities ask different things. \(P\) concerns a single flight from rest and counts any landing below \(E_0\) as good. The directedness \(s\) is an average over the whole ensemble, in which each flight starts with the energy and the random direction left by the last collision. If every collision returned the electron to rest, \(s\) would peak at 0.71 near 63 kV/cm, already below \(F_{\rm best}\). The random restart mainly lowers the value of \(s\), to a flat maximum of 0.38 between about 46 and 57 kV/cm.

\section{Polar coupling}

The constant emission rate can be replaced by that of the polar (Fröhlich) interaction. For emission into empty modes in a volume \(V\), its squared matrix element is
\begin{equation}
|M_q|^2=\frac{e^2\hbar\omega\kappa}{2\varepsilon_0Vq^2},\qquad
\kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s},
\end{equation}
where \(q\) now denotes the phonon wave number. Let \(k\) and \(k'\) be the electron wave numbers before and after emission. In the golden rule the energy delta function fixes \(k'\) and leaves a factor \(mk'/\hbar^2\). With \(q^2=k^2+k'^2-2kk'c\), where \(c\) is the cosine of the scattering angle,
\begin{align}
W&=\frac{2\pi}{\hbar}\,\frac{e^2\hbar\omega\kappa}{2\varepsilon_0}\,
\frac{mk'}{8\pi^3\hbar^2}\,2\pi\int_{-1}^{1}\frac{dc}{k^2+k'^2-2kk'c}\nonumber\\
&=\frac{e^2\omega\kappa m}{4\pi\varepsilon_0\hbar^2k}\,\ln\frac{k+k'}{k-k'} ,
\end{align}
because the integral equals \((kk')^{-1}\ln[(k+k')/(k-k')]\). Put \(x=E/E_0\), so that \(k=(mv_0/\hbar)\sqrt x\) and \(k'=(mv_0/\hbar)\sqrt{x-1}\). Since \((\sqrt x-\sqrt{x-1})(\sqrt x+\sqrt{x-1})=1\), the logarithm is \(2\ln(\sqrt x+\sqrt{x-1})=2\,\mathrm{arsinh}\sqrt{x-1}\), and
\begin{equation}
W=2\alpha\omega\,\frac{\mathrm{arsinh}\sqrt{x-1}}{\sqrt x},\qquad
\alpha=\frac{e^2\kappa}{4\pi\varepsilon_0\hbar v_0}.
\label{W}
\end{equation}
With the rough values \(\varepsilon_\infty=5.3\) and \(\varepsilon_s=8.9\), \(\alpha=0.42\) and the emission time at \(2E_0\) is 14 fs. The assumed 10 fs is thus of the right order but short: the polar time is never below 13 fs, and the rate starts from zero at threshold. With this rate in place of \(1/\tau_e\), the best field for a good cycle is 61 kV/cm with \(P=0.57\), and \(P>1/2\) holds only from 36 to 111 kV/cm.

An electron moving along the field loses energy \(E_0W\) per unit time, or \(E_0W/v\) per unit length, with \(v=v_0\sqrt x\). The field that balances this loss is
\begin{equation}
F_{\rm pol}(x)=\frac{E_0W}{ev_0\sqrt x}
=\frac{2\alpha\omega E_0}{ev_0}\,\frac{\mathrm{arsinh}\sqrt{x-1}}{x}.
\end{equation}
Its maximum, found numerically, is 119 kV/cm at \(x=1.72\). The value scales with \(\kappa\), and \(\varepsilon_s=8.9\) is at the low end: \(\varepsilon_\infty=5.35\) with \(\varepsilon_s=9.5\) to 10.4 gives \(\alpha=0.44\) to 0.49 and 127 to 141 kV/cm. In a stronger field the mean polar loss cannot hold an electron that moves along the field. This is not a sharp onset, because emission is random and some electrons already escape to high energy at lower fields. The corresponding loss at constant rate is largest at threshold, where it balances \(E_0/(ev_0\tau_e)=F_{\rm high}/2\). The polar value is lower because emission is slower and the speed at the maximum is higher. For this reason too, the upper crossover is an outer scale.

\section{The estimate beside real GaN}

The inputs describe very pure bulk GaN near room temperature: \(\tau_s=0.2\) ps corresponds to a mobility \(e\tau_s/m\) of about 1760 cm\(^2\)/Vs. Screened ionized-impurity scattering at energy \(E_0/3\), taken alone, gives a lower crossover of about 3 kV/cm at \(10^{16}\) cm\(^{-3}\), 16 kV/cm at \(10^{17}\) and 60 kV/cm at \(10^{18}\), so this \(\tau_s\) suits doping near \(10^{16}\) cm\(^{-3}\). These values use the momentum-relaxation rate at one energy. Near rest that rate is far larger, but a deflection there leaves little transverse momentum; weighting the flight by \(p^2\) gives 3, 15 and 47 kV/cm. Temperature also moves the lower crossover strongly. For absorption from modes of occupation \(N\), the same calculation with \(k'\propto\sqrt{x+1}\) gives the rate \(2\alpha\omega N\,\mathrm{arsinh}(\sqrt x)/\sqrt x\). Averaged over a free flight from rest to threshold, the absorption time is 308 fs at 300 K (\(N=0.029\)) and 88 fs at 450 K (\(N=0.103\)). Taken alone, these times give lower crossovers of 15 and 52 kV/cm. Rates add, and so do the crossover fields. If the remaining \(23-15=8\) kV/cm is held fixed, the lower crossover at 450 K is about 60 kV/cm, and the ratio of the two crossovers falls from 20 to about 8.

Emitted phonons act in the same direction. An electron emits \(eF\langle v_z\rangle/E_0\) phonons per unit time. For \(10^{17}\) electrons per cm\(^3\), a rough phonon lifetime of 1 ps, and the simulated drift at 91 kV/cm, spreading these phonons evenly over all modes with \(q<2p_0/\hbar\) adds 0.042 to \(N\). This exceeds the thermal occupation at 300 K, and it is a lower estimate. Polar emission goes mostly forward, with \(q\) near \(p_0/\hbar\), so the modes that receive the phonons gain several times more.

Other corrections differ widely in size. Nonparabolicity, taken as \((1-m/m_e)^2/E_g=0.19\) eV\(^{-1}\) with a gap \(E_g=3.4\) eV, raises \(p_0\) by about 1\%. It matters far more for hot electrons. In the constant-rate model it lowers the mean energy at 183 kV/cm by about a fifth. It also restores a steady state above \(F_{\rm high}/\sqrt2\), though with mean energies from 0.8 eV at 330 kV/cm to nearly 3 eV at \(F_{\rm high}\), where nothing streams and the upper valleys take over. The power-law tail and the loss of a steady state belong to the parabolic band. The upper valleys, taken as 1.5 eV above the band minimum (reported values range from about 0.9 to about 2 eV), lie 16 phonon energies away; they matter for electrons that run away, not for those that stream. Breakdown, at roughly 3.3 MV/cm, is about seven times \(F_{\rm high}\). The broadening \(\hbar/\tau_e=66\) meV, however, is comparable with \(E_0\), so a sharp threshold is itself an approximation.

A GaN transistor also breaks the assumption of a dilute electron gas. At \(10^{17}\) cm\(^{-3}\) in the bulk the zero-temperature Fermi energy is 4 meV, far below \(E_0\). In a channel with \(n_s=10^{13}\) cm\(^{-2}\) and one occupied subband it is \(\pi\hbar^2n_s/m=120\) meV, above the phonon energy. A self-consistent well at 300 K puts about a seventh of the electrons in higher subbands and the Fermi level near 100 meV above the lowest one. About a fifth of the electrons then have a kinetic energy above \(E_0\), and states near rest are almost full, so the cycle from rest loses its meaning. This blocking weakens when the electrons are hot (about 0.4 filled at 1500 K) or the channel is depleted, as it is near the drain edge of the gate. There, however, the field is often above \(F_{\rm high}\) and varies over tens of nanometres, so weaker blocking does not by itself restore streaming. The range of 23 to 460 kV/cm belongs to dilute bulk electrons. Within it, the simulated constant-rate model places the most directed motion at several tens of kV/cm, and even there it is only partly a stream.
